# Field Needed to Move a Rigid Domain Wall Through a Tapered Nanowire: verification in Python

```python
"""Field that moves a domain wall through a strip of slowly varying width.

Result under test:  B = mu0*H = sigma/(2*Ms) * d(ln w)/dx,
and the field for complete passage is the maximum of B along the path.
sigma = 4*sqrt(A*K): wall energy per area; A: exchange stiffness;
K: effective perpendicular anisotropy (thin-film demagnetization included);
Ms: magnetization; w(x): strip width; Delta = sqrt(A/K): wall parameter.
The domain on the left is parallel to the field, the one on the right opposed.
All quantities are in SI units unless a name or comment says otherwise.
"""
import numpy as np
from scipy.constants import mu_0, k as k_B
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

nm = 1e-9
Ms, A, K, t = 1.0e6, 15e-12, 0.25e6, 1.0 * nm
w1, w2, ell = 100 * nm, 200 * nm, 200 * nm
temperature, attempt_rate, wait_time = 300.0, 1e9, 1.0
D_rough, B_intrinsic = 0.05e-3, 2e-3      # J/m2 and T, rough inputs

Delta = np.sqrt(A / K)
sigma = 4 * np.sqrt(A * K)
mean_w, half_step = (w1 + w2) / 2, (w2 - w1) / 2


def taper(x, length):
    return mean_w + half_step * np.tanh(x / length)


def taper_slope(x, length):
    return half_step / length / np.cosh(x / length) ** 2


def log_slope(x, length):
    return taper_slope(x, length) / taper(x, length)


def taper_area(x, length):
    return mean_w * x + half_step * length * np.log(np.cosh(x / length))


def field_law(gradient):
    return sigma / (2 * Ms) * gradient


def relaxed_wall(width, centre):
    """Solve the discrete micromagnetic equation with theta(centre)=pi/2.

    The balancing field is an unknown. Returns field (T) and wall energy
    per strip thickness (J/m), without the Zeeman part.
    """
    s = np.linspace(-12, 12, 601)
    x = centre + Delta * s
    h = x[1] - x[0]
    w = width(x)
    wm = width((x[1:] + x[:-1]) / 2)
    theta = 2 * np.arctan(np.exp(1.1 * s))
    theta[0], theta[-1] = 0, np.pi
    up = 2 * A * wm[1:] / (K * h * h * w[1:-1])
    down = 2 * A * wm[:-1] / (K * h * h * w[1:-1])
    mid = len(up) // 2
    b = 0.0                                # Ms*B/(2*K)
    for _ in range(40):
        ti = theta[1:-1]
        residual = (up * (theta[2:] - ti) - down * (ti - theta[:-2])
                    - np.sin(2 * ti) - 2 * b * np.sin(ti))
        J = np.diag(-up - down - 2 * np.cos(2 * ti) - 2 * b * np.cos(ti))
        J += np.diag(up[:-1], 1) + np.diag(down[1:], -1)
        J[:, mid] = -2 * np.sin(ti)
        step = np.linalg.solve(J, -residual)
        size = np.max(np.abs(step))
        b += step[mid]
        step[mid] = 0
        theta[1:-1] += step
        if size < 1e-9:
            break
    else:
        raise RuntimeError("wall equation did not converge")
    energy = (A * np.sum(wm * np.diff(theta) ** 2) / h
              + K * h * np.sum(w * np.sin(theta) ** 2))
    return b * 2 * K / Ms, energy


# Uniform strip: wall energy and absence of a balancing field.
B_flat, energy_flat = relaxed_wall(lambda x: w1 + 0 * x, 0.0)
assert abs(energy_flat / (w1 * sigma) - 1) < 1e-3
assert abs(B_flat) < 1e-8

# Exponential strip: a one-dimensional wall obeys the law at L = 5*Delta.
# Wall bending is left out here; in steep strips it breaks the flat-wall law.
L_exp = 5 * Delta
B_exp, _ = relaxed_wall(lambda x: w1 * np.exp(x / L_exp), 0.0)
exp_error = B_exp / field_law(1 / L_exp) - 1
assert abs(exp_error) < 2e-3

# Rigid wall: virtual displacement of the integrated energies.
grid = np.linspace(-600, 600, 24001) * nm
dx = grid[1] - grid[0]


def rigid_energies(centre):
    s = (grid - centre) / Delta
    sin2 = 1 / np.cosh(s) ** 2
    w = taper(grid, ell)
    wall = np.sum(w * (A * sin2 / Delta**2 + K * sin2)) * dx
    moment = np.sum(-Ms * w * np.tanh(s)) * dx
    return np.array([wall, moment])


shift = 1 * nm
change = rigid_energies(30 * nm + shift) - rigid_energies(30 * nm - shift)
B_virtual = change[0] / change[1]
assert abs(B_virtual / field_law(log_slope(30 * nm, ell)) - 1) < 5e-3

# Smooth taper: closed maximum against a numerical search.
root1, root2 = np.sqrt(w1), np.sqrt(w2)
u_peak = -(root2 - root1) / (root2 + root1)


def peak_gradient(length):
    return 2 / length * (root2 - root1) / (root2 + root1)


search = minimize_scalar(lambda q: -log_slope(q * ell, ell) * ell,
                         bounds=(-3, 3), method="bounded")
assert abs(-search.fun / ell / peak_gradient(ell) - 1) < 1e-8
x_peak = ell * np.arctanh(u_peak)
assert abs(search.x - x_peak / ell) < 1e-4
assert abs(taper(search.x * ell, ell) / np.sqrt(w1 * w2) - 1) < 1e-4
B_peak = field_law(peak_gradient(ell))


def thickness_correction(length):
    return -np.pi**2 * Delta**2 * (1 - u_peak**2) / (12 * length**2)


# Relaxed wall in a steeper taper: peak and finite-thickness correction.
steep = 80 * nm
relaxed = minimize_scalar(
    lambda q: -relaxed_wall(lambda x: taper(x, steep), q * steep)[0] * 1e3,
    bounds=(-0.8, 0.5), method="bounded", options={"xatol": 1e-3})
B_steep = field_law(peak_gradient(steep))
steep_shift = -relaxed.fun * 1e-3 / B_steep - 1
assert abs(steep_shift / thickness_correction(steep) - 1) < 0.15


def final_centre(field, start, steps):
    """Overdamped relaxation of the full wall profile in the steep taper."""
    x = np.linspace(-300, 300, 401) * nm
    h, dt = x[1] - x[0], 0.5
    w = taper(x, steep)
    wm = taper((x[1:] + x[:-1]) / 2, steep)
    up = 2 * Delta**2 * wm[1:] / (h * h * w[1:-1])
    down = 2 * Delta**2 * wm[:-1] / (h * h * w[1:-1])
    M = np.eye(len(x))
    i = np.arange(1, len(x) - 1)
    M[i, i] += dt * (up + down)
    M[i, i + 1] -= dt * up
    M[i, i - 1] -= dt * down
    inverse = np.linalg.inv(M)
    theta = 2 * np.arctan(np.exp((x - start) / Delta))
    theta[0], theta[-1] = 0, np.pi
    b = Ms * field / (2 * K)
    for n in range(steps):
        rhs = theta - dt * (np.sin(2 * theta) + 2 * b * np.sin(theta))
        rhs[0], rhs[-1] = 0, np.pi
        theta = inverse @ rhs
        if n % 100 == 0 and np.interp(np.pi / 2, theta, x) > 120 * nm:
            break
    return np.interp(np.pi / 2, theta, x)


held = final_centre(0.95 * B_steep, -150 * nm, 12000)
passed = final_centre(1.05 * B_steep, -150 * nm, 12000)
slid = final_centre(0.0, 0.0, 4000)
assert held < steep * np.arctanh(u_peak)
assert passed > 120 * nm
assert slid < -40 * nm

# Total logarithmic rise and the exponential taper of equal length and ends.
span = 4 * ell
rise = quad(lambda q: log_slope(q * ell, ell) * ell, -15, 15)[0]
assert abs(rise - np.log(w2 / w1)) < 1e-7
end_a, end_b = taper(-span / 2, ell), taper(span / 2, ell)
B_best = field_law(np.log(end_b / end_a) / span)
assert B_best < B_peak


# Flexible sharp wall: circular arc normal to both edges.
def arc(x):
    half = taper(x, ell) / 2
    angle = np.arctan(taper_slope(x, ell) / 2)
    radius = half / np.sin(angle)
    area = taper_area(x, ell) + radius**2 / 2 * (2*angle - np.sin(2*angle))
    return 2 * angle * radius, area, 1 / radius


for place in (-100 * nm, x_peak, 60 * nm):
    ahead, behind = arc(place + 0.1 * nm), arc(place - 0.1 * nm)
    ratio = (ahead[0] - behind[0]) / (ahead[1] - behind[1])
    assert abs(ratio / arc(place)[2] - 1) < 1e-4
arc_search = minimize_scalar(lambda q: -arc(q * ell)[2] * ell,
                             bounds=(-2, 2), method="bounded")
B_arc = sigma / (2 * Ms) * (-arc_search.fun / ell)
angle_peak = np.arctan(taper_slope(x_peak, ell) / 2)


# Stray field of perpendicular moments; lengths in this part are in nm.
def strip_kernel(s, w, thick):
    def F(a):
        return 2 * (w * np.arcsinh(w / a) - np.sqrt(w*w + a*a) + a)
    return F(s) - F(np.sqrt(s * s + thick * thick))


def piecewise(function, points):
    return sum(quad(function, a, b, epsrel=1e-8, limit=200)[0]
               for a, b in zip(points[:-1], points[1:]))


t_nm, Delta_nm = t / nm, Delta / nm


def stray_energy(w):
    """Wall stray energy (J) beyond the local thin-film term."""
    end = 20 * w
    integral = piecewise(
        lambda s: s / np.tanh(s / Delta_nm) * strip_kernel(s, w, t_nm),
        [0, t_nm, Delta_nm, w, end]) + w**2 * t_nm**2 / (2 * end)
    volume = -integral / np.pi + t_nm * Delta_nm * w
    return mu_0 * Ms**2 * volume * nm**3


w_peak_nm = np.sqrt(w1 * w2) / nm
far = 20 * w_peak_nm
kernel_sum = 2 * piecewise(lambda s: strip_kernel(s, w_peak_nm, t_nm),
                           [0, t_nm, Delta_nm, w_peak_nm, far])
kernel_sum += w_peak_nm**2 * t_nm**2 / (2 * far**2)
N_kernel = kernel_sum / (2 * np.pi * w_peak_nm * t_nm)
p = t_nm / w_peak_nm
N_bar = ((1 - p*p) / (2*p) * np.log(1 + p*p) + p * np.log(p)
         + 2 * np.arctan(1 / p)) / np.pi
assert abs(N_kernel - N_bar) < 1e-5
for s in (3.0, 20.0):
    overlap = quad(lambda x: np.tanh(x / Delta_nm)
                   * np.tanh((x + s) / Delta_nm) - 1, -200, 200,
                   points=[-s, 0], limit=200)[0]
    assert abs(overlap + 2 * s / np.tanh(s / Delta_nm)) < 1e-6
dw = 0.02 * w_peak_nm
stray_force = (stray_energy(w_peak_nm + dw)
               - stray_energy(w_peak_nm - dw)) / (2 * dw * nm)
stray_relative = stray_force / (sigma * t)
stray_sigma = stray_energy(w_peak_nm) / (w_peak_nm * nm * t)


# Thermal release of the rigid wall over its remaining barrier.
def barrier(fraction):
    target = fraction * peak_gradient(ell) * ell
    q0 = x_peak / ell

    def balance(q):
        return log_slope(q * ell, ell) * ell - target

    low, high = brentq(balance, q0 - 15, q0), brentq(balance, q0, q0 + 15)

    def energy(q):
        return t * (sigma * taper(q * ell, ell)
                    - 2 * Ms * fraction * B_peak * taper_area(q * ell, ell))

    return energy(high) - energy(low)


kT = k_B * temperature
needed = np.log(attempt_rate * wait_time)
thermal_fraction = brentq(lambda f: barrier(f) / kT - needed, 0.05, 0.9999)

print("INPUTS (rough, Ta/CoFeB/MgO regime)")
print(f"magnetization Ms = {Ms/1e6:.2f} MA/m")
print(f"exchange stiffness A = {A*1e12:.1f} pJ/m")
print(f"effective anisotropy K = {K/1e6:.2f} MJ/m3")
print(f"thickness t = {t/nm:.1f} nm")
print(f"end widths w1, w2 = {w1/nm:.0f}, {w2/nm:.0f} nm")
print(f"taper length parameter ell = {ell/nm:.0f} nm")
print("MAIN RESULT")
print(f"wall parameter Delta = {Delta/nm:.3f} nm")
print(f"wall energy sigma = {sigma*1e3:.3f} mJ/m2")
print(f"sigma/(2 Ms) = {sigma/(2*Ms)*1e12:.1f} mT nm")
for x in (-ell, x_peak, 0.0, ell):
    print(f"x = {x/nm:.1f} nm: w = {taper(x, ell)/nm:.1f} nm, "
          f"(ln w)' = {log_slope(x, ell)*1e-6:.3f} 1/um, "
          f"B = {field_law(log_slope(x, ell))*1e3:.3f} mT")
print(f"passage field B = {B_peak*1e3:.3f} mT")
print(f"passage field H = {B_peak/mu_0/1e3:.3f} kA/m")
print(f"comparison section length = {span/nm:.0f} nm")
print(f"its end widths = {end_a/nm:.1f}, {end_b/nm:.1f} nm")
print(f"exponential taper, same ends and length: B = {B_best*1e3:.3f} mT")
print("CHECKS OF THE LAW")
print(f"exponential strip, length/Delta = {L_exp/Delta:.1f}")
print(f"relaxed field minus law, exponential = {exp_error*100:.3f} %")
print(f"steep taper ell = {steep/nm:.0f} nm, law = {B_steep*1e3:.3f} mT")
print(f"relaxed peak shift, steep = {steep_shift*100:.3f} %")
print(f"predicted shift, steep = {thickness_correction(steep)*100:.3f} %")
print(f"wall centre at 0.95 of peak field = {held/nm:.1f} nm (held)")
print(f"wall centre at 1.05 of peak field = {passed/nm:.1f} nm (passed)")
print(f"wall from x=0 without field ends at {slid/nm:.1f} nm")
print("NEGLECTED EFFECTS IN THE EXAMPLE")
print(f"finite wall thickness = {thickness_correction(ell)*100:.3f} %")
print(f"edge half-angle at peak = {np.degrees(angle_peak):.2f} deg")
print(f"curved-wall peak field = {B_arc*1e3:.3f} mT")
print(f"curvature correction = {(B_arc/B_peak-1)*100:.2f} %")
print(f"stray-field part of wall energy = {stray_sigma*1e3:.3f} mJ/m2")
print(f"stray-field correction to B, locally uniform strip = {stray_relative*100:.1f} %")
print(f"B with locally uniform stray-field estimate = {B_peak*(1+stray_relative)*1e3:.2f} mT")
print(f"rough chiral exchange D = {D_rough*1e3:.2f} mJ/m2")
print(f"largest lowering of sigma by D = {np.pi*D_rough/sigma*100:.1f} %")
print(f"temperature = {temperature:.0f} K, waiting time = {wait_time:.0f} s")
print(f"assumed attempt rate = {attempt_rate:.1e} 1/s")
print(f"wall energy step = {sigma*t*(w2-w1)/kT:.1f} kT")
print(f"barrier crossed in that time = {needed:.1f} kT")
print(f"thermal release field = {thermal_fraction*B_peak*1e3:.2f} mT")
print(f"thermal release / passage field = {thermal_fraction:.3f}")
print(f"rough intrinsic propagation field = {B_intrinsic*1e3:.1f} mT")
print(f"passage plus intrinsic field = {(B_peak+B_intrinsic)*1e3:.2f} mT")
print(f"anisotropy field 2K/Ms = {2*K/Ms*1e3:.0f} mT")
print("OK")
```

It prints:

```
INPUTS (rough, Ta/CoFeB/MgO regime)
magnetization Ms = 1.00 MA/m
exchange stiffness A = 15.0 pJ/m
effective anisotropy K = 0.25 MJ/m3
thickness t = 1.0 nm
end widths w1, w2 = 100, 200 nm
taper length parameter ell = 200 nm
MAIN RESULT
wall parameter Delta = 7.746 nm
wall energy sigma = 7.746 mJ/m2
sigma/(2 Ms) = 3873.0 mT nm
x = -200.0 nm: w = 111.9 nm, (ln w)' = 0.938 1/um, B = 3.633 mT
x = -34.7 nm: w = 141.4 nm, (ln w)' = 1.716 1/um, B = 6.645 mT
x = 0.0 nm: w = 150.0 nm, (ln w)' = 1.667 1/um, B = 6.455 mT
x = 200.0 nm: w = 188.1 nm, (ln w)' = 0.558 1/um, B = 2.162 mT
passage field B = 6.645 mT
passage field H = 5.288 kA/m
comparison section length = 800 nm
its end widths = 101.8, 198.2 nm
exponential taper, same ends and length: B = 3.226 mT
CHECKS OF THE LAW
exponential strip, length/Delta = 5.0
relaxed field minus law, exponential = -0.002 %
steep taper ell = 80 nm, law = 16.612 mT
relaxed peak shift, steep = -0.736 %
predicted shift, steep = -0.748 %
wall centre at 0.95 of peak field = -31.2 nm (held)
wall centre at 1.05 of peak field = 129.0 nm (passed)
wall from x=0 without field ends at -183.6 nm
NEGLECTED EFFECTS IN THE EXAMPLE
finite wall thickness = -0.120 %
edge half-angle at peak = 6.92 deg
curved-wall peak field = 6.597 mT
curvature correction = -0.73 %
stray-field part of wall energy = -0.739 mJ/m2
stray-field correction to B, locally uniform strip = -15.4 %
B with locally uniform stray-field estimate = 5.62 mT
rough chiral exchange D = 0.05 mJ/m2
largest lowering of sigma by D = 2.0 %
temperature = 300 K, waiting time = 1 s
assumed attempt rate = 1.0e+09 1/s
wall energy step = 187.0 kT
barrier crossed in that time = 20.7 kT
thermal release field = 4.71 mT
thermal release / passage field = 0.708
rough intrinsic propagation field = 2.0 mT
passage plus intrinsic field = 8.64 mT
anisotropy field 2K/Ms = 500 mT
OK
```
